# Surface Potential at the Minimum of Excess Surface Conductance: a numerical check

```python
"""
Result under test: in a thick, uniformly doped, non-degenerate semiconductor
with constant mobilities, the excess sheet conductance G(us) is minimal at
    us = ln(sigma_p / sigma_n).
us: surface band bending / thermal energy, positive for bands bent down.
sigma_n, sigma_p: bulk electron and hole conductivities.
Reduced units: depth in Debye lengths L, densities as shares of (n_b + p_b).
an, ap: electron and hole shares; sn, sp: share times mobility.
The reference side solves Poisson's equation on a depth grid by minimizing its
convex energy and sums the excess conductivity over depth.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solveh_banded
from scipy.optimize import minimize_scalar
from scipy.special import ai_zeros

np.seterr(over="ignore")


def make_grid(depth, count=3000, stretch=5.0):
    t = np.linspace(0.0, 1.0, count)
    return depth * np.expm1(stretch * t) / np.expm1(stretch)


def solve_profile(us, an, ap, x):
    """Return u(x), integration weights and du/dx at the surface.
    u(0) = us; zero field at the far face."""
    h = np.diff(x)
    w = np.zeros_like(x)
    w[:-1] += h / 2
    w[1:] += h / 2

    def energy(v):
        local = an * (np.expm1(v) - v) + ap * (np.expm1(-v) + v)
        return np.sum(np.diff(v)**2 / (2 * h)) + np.sum(w * local)

    def gradient(v):
        flux = np.diff(v) / h
        grad = w * (an * np.expm1(v) - ap * np.expm1(-v))
        grad[:-1] -= flux
        grad[1:] += flux
        return grad

    u = us * np.exp(-x)
    for _ in range(300):
        grad = gradient(u)
        diag = w * (an * np.exp(u) + ap * np.exp(-u))
        diag[:-1] += 1 / h
        diag[1:] += 1 / h
        band = np.zeros((2, len(x) - 1))
        band[0] = diag[1:]
        band[1, :-1] = -1 / h[1:]
        step = np.zeros_like(u)
        step[1:] = solveh_banded(band, -grad[1:], lower=True)
        slope = np.dot(grad[1:], step[1:])
        e_old = energy(u)
        slack = 1e-12 * (1 + abs(e_old))
        t = 1.0
        while t > 1e-8 and not (
                energy(u + t * step) <= e_old + 1e-4 * t * slope + slack):
            t /= 2
        u = u + t * step
        if t == 1.0 and np.max(np.abs(step)) < 1e-9:
            return u, w, -gradient(u)[0]
    raise RuntimeError("Poisson solver did not converge")


def spatial_excess(us, an, ap, sn, sp, x, mobility_factor=1.0):
    u, w, _ = solve_profile(us, an, ap, x)
    return np.sum(w * mobility_factor * (sn * np.expm1(u) + sp * np.expm1(-u)))


def numerical_minimum(an, ap, sn, sp, x, mobility_factor=1.0):
    found = minimize_scalar(
        lambda us: spatial_excess(us, an, ap, sn, sp, x, mobility_factor),
        bounds=(-30, 30), method="bounded", options={"xatol": 1e-6})
    assert found.success
    return found.x


def field(u, an, ap):
    """First integral of Poisson's equation: -du/dx in units of 1/L."""
    local = an * (np.expm1(u) - u) + ap * (np.expm1(-u) + u)
    return np.sign(u) * np.sqrt(2 * local)


def quadrature_excess(us, an, ap, sn, sp):
    def integrand(u):
        return (sn * np.expm1(u) + sp * np.expm1(-u)) / field(u, an, ap)
    return quad(integrand, 0, us, epsabs=1e-10, epsrel=1e-9, limit=200)[0]


# Rough typical values for lightly doped p-type silicon
temp = 300.0                    # K
acceptors, ni = 1e15, 1e10      # cm^-3
mu_n, mu_p = 1400.0, 450.0      # cm^2/Vs
kappa = 11.7
kt = const.k * temp / const.e   # eV
p_b = acceptors / 2 + np.sqrt(acceptors**2 / 4 + ni**2)
n_b = ni**2 / p_b
total = n_b + p_b
an, ap = n_b / total, p_b / total
sn, sp = an * mu_n / mu_p, ap   # conductivities in units e*mu_p*total
u_star = np.log(sp / sn)
debye = np.sqrt(kappa * const.epsilon_0 * kt / (const.e * total * 1e6))  # m
debye_nm = debye * 1e9

# Debye length from the atomic-unit expression against the SI expression
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy in eV"][0]
debye_au = np.sqrt(kappa * (kt / hartree)
                   / (4 * np.pi * total * 1e6 * bohr**3))
assert abs(debye_au * bohr / debye - 1) < 1e-6

# Position of the minimum from depth-grid solutions, five kinds of sample
x = make_grid(25.0)
cases = [("p-type silicon example", an, ap, sn, sp),
         ("n-type", 0.999, 0.001, 0.999, 0.0004),
         ("near-intrinsic", 0.3, 0.7, 0.3, 1.4),
         ("equal conductivities", 0.2, 0.8, 0.8, 0.8),
         ("p-type, electrons conduct better", 0.4, 0.6, 1.2, 0.6)]
case_results = []
for name, a, b, c, d in cases:
    numeric = numerical_minimum(a, b, c, d, x)
    predicted = np.log(d / c)
    assert abs(numeric - predicted) < 5e-3, (name, numeric, predicted)
    case_results.append((name, numeric, predicted))
    # slope at flat band
    delta = 0.01
    slope = (spatial_excess(delta, a, b, c, d, x)
             - spatial_excess(-delta, a, b, c, d, x)) / (2 * delta)
    assert abs(slope - (c - d)) < 2e-3, (name, slope)
    # curvature at the minimum, with its limit for equal conductivities
    delta = 0.05
    g3 = [spatial_excess(predicted + k * delta, a, b, c, d, x)
          for k in (-1, 0, 1)]
    curvature = (g3[0] - 2 * g3[1] + g3[2]) / delta**2
    expected = c if abs(predicted) < 1e-9 else (d - c) / field(predicted, a, b)
    assert abs(curvature / expected - 1) < 1e-2, (name, curvature, expected)

# One turning point over a wide range of surface potential
scan = np.array([spatial_excess(s, an, ap, sn, sp, x)
                 for s in np.arange(-5.0, 26.0)])
signs = np.sign(np.diff(scan))
assert signs[0] < 0 < signs[-1] and np.count_nonzero(np.diff(signs)) == 1

# Surface field, change of variable and universal profile
profile, weights, surface_slope = solve_profile(u_star, an, ap, x)
reduced_field = field(u_star, an, ap)
assert abs(-surface_slope / reduced_field - 1) < 1e-3
g_star = quadrature_excess(u_star, an, ap, sn, sp)
g_space = spatial_excess(u_star, an, ap, sn, sp, x)
assert abs(g_space / g_star - 1) < 1e-3
lower, _, _ = solve_profile(10.0, an, ap, x)
shift = np.interp(10.0, profile[::-1], x[::-1])
near = x < 10
mismatch = np.max(np.abs(lower[near] - np.interp(x[near] + shift, x, profile)))
assert mismatch < 2e-3

# Finite films: zero field at the back face
film_nm = [10.0, 100.0, 300.0, 3000.0]
film_min = [numerical_minimum(an, ap, sn, sp, make_grid(d / debye_nm))
            for d in film_nm]
assert abs(film_min[0] - u_star / 2) < 1e-2
assert abs(film_min[-1] - u_star) < 5e-3

# Neglected: mobility halved at the surface, recovering over 10 nm
recovery_nm = 10.0
factor = 1 - 0.5 * np.exp(-x * debye_nm / recovery_nm)
shift_local = numerical_minimum(an, ap, sn, sp, x, factor) - u_star
shift_half = numerical_minimum(an, ap, sn / 2, sp, x) - u_star
assert 0 < shift_local < shift_half

# Neglected: confinement of electrons in a triangular well, (100) surface
field_v_m = reduced_field * kt / debye
airy = -ai_zeros(400)[0]


def confinement_ratio(mass):
    """Quantum / classical sheet density for one valley, and classical sum."""
    m = mass * const.m_e
    unit = (const.hbar**2 * (const.e * field_v_m)**2 / (2 * m))**(1 / 3)
    thermal = const.k * temp
    classical = (thermal / (const.e * field_v_m)
                 * np.sqrt(m * thermal / (2 * np.pi * const.hbar**2)))
    ratio = np.sum(np.exp(-airy * unit / thermal)) / classical
    return ratio, classical, airy[0] * unit / const.e


heavy, light = 0.92, 0.19
r_heavy, z_heavy, e_heavy = confinement_ratio(heavy)
r_light, z_light, e_light = confinement_ratio(light)
# a hard wall removes a quarter of a state from the classical count
assert abs(r_heavy - (1 - 1 / (4 * z_heavy))) < 0.02
assert abs(r_light - (1 - 1 / (4 * z_light))) < 0.02
r_mean = (2 * r_heavy + 4 * r_light) / 6
shift_quantum = -np.log(r_mean)

# Neglected: degeneracy, incomplete ionization, breakdown, tunnelling
nc, nv = 2.8e19, 2.5e19         # cm^-3, rough
acceptor_depth, gap = 0.045, 1.12   # eV, rough
breakdown = 0.3                 # MV/cm, rough
n_surface = n_b * np.exp(u_star)
neutral = 4 * p_b * np.exp(acceptor_depth / kt) / nv
field_mv_cm = field_v_m * 1e-8
tunnel_nm = gap / field_v_m * 1e9


def potential_at(t):
    kt_t = const.k * t / const.e
    ni_t = ni * (t / temp)**1.5 * np.exp(-gap / 2 * (1 / kt_t - 1 / kt))
    p_t = acceptors / 2 + np.sqrt(acceptors**2 / 4 + ni_t**2)
    return kt_t * np.log(mu_p * p_t**2 / (mu_n * ni_t**2))


# Sheet conductance unit e*mu_p*total*L, in microsiemens per square
unit_us = const.e * mu_p * total * debye * 100 * 1e6
hole_part = quadrature_excess(u_star, an, ap, 0.0, sp) * unit_us
electron_part = quadrature_excess(u_star, an, ap, sn, 0.0) * unit_us
assert abs(hole_part + electron_part - g_star * unit_us) < 1e-5

print(f"Temperature {temp:.0f} K; thermal energy {kt:.5f} eV")
print(f"Acceptors {acceptors:.1e} cm^-3; n_i {ni:.1e} cm^-3")
print(f"Mobilities: electrons {mu_n:.0f}, holes {mu_p:.0f} cm^2/Vs")
print(f"Relative permittivity {kappa:.1f}; Debye length {debye_nm:.1f} nm")
print(f"Bulk densities: holes {p_b:.3e}, electrons {n_b:.3e} cm^-3")
print(f"Bulk hole conductivity {const.e * mu_p * p_b:.4e} S/cm")
print(f"Bulk electron conductivity {const.e * mu_n * n_b:.4e} S/cm")
print(f"Conductivity ratio, holes/electrons {sp / sn:.4e}")
print(f"Predicted minimum: us = {u_star:.4f}; potential {u_star * kt:.4f} V")
print("Minimum us from depth grid, then from logarithm:")
for name, numeric, predicted in case_results:
    print(f"  {name}: {numeric:.4f}, {predicted:.4f}")
print(f"Excess conductance at minimum {g_star * unit_us:.4f} uS/square")
print(f"  by spatial sum {g_space * unit_us:.4f} uS/square")
print(f"  hole part {hole_part:.4f} uS/square")
print(f"  electron part {electron_part:.4f} uS/square")
print("Excess conductance along the curve:")
for s in (-2.0, 5.0, 10.0, u_star - 2, u_star + 2, u_star + 4):
    value = quadrature_excess(s, an, ap, sn, sp) * unit_us
    print(f"  us = {s:.3f}: {value:.4f} uS/square")
print(f"Largest mismatch of shifted profiles {mismatch:.1e} (in u)")
print(f"Surface field at minimum {field_mv_cm:.5f} MV/cm")
print(f"Half the logarithm (thin-film limit) {u_star / 2:.4f}")
for d, value in zip(film_nm, film_min):
    print(f"  film {d:.0f} nm: minimum at us = {value:.4f}")
print(f"Surface mobility halved, recovery depth {recovery_nm:.0f} nm:")
print(f"  shift of minimum {shift_local:.4f} in us, "
      f"{shift_local * kt * 1000:.2f} mV")
print(f"Electron mobility halved at all depths: shift {shift_half:.4f} in us")
print(f"Confinement masses {heavy:.2f} and {light:.2f} electron masses")
print(f"  lowest levels {e_heavy * 1000:.2f} and {e_light * 1000:.2f} meV")
print(f"  quantum/classical electron sheet density {r_mean:.4f}")
print(f"  estimated shift {shift_quantum:.4f} in us, "
      f"{shift_quantum * kt * 1000:.2f} mV")
print(f"Surface electron density at minimum {n_surface:.3e} cm^-3")
print(f"  divided by conduction-band density of states {n_surface / nc:.1e}")
print(f"Bulk holes / valence-band density of states {p_b / nv:.1e}")
print(f"Neutral acceptor fraction in bulk {neutral:.1e}")
print(f"Field / rough breakdown field {field_mv_cm / breakdown:.4f}")
print(f"Band gap / (e * surface field) {tunnel_nm:.0f} nm")
print("Potential at minimum, mobility ratio and gap held fixed:")
for t in (250.0, 300.0, 350.0, 400.0):
    print(f"  {t:.0f} K: {potential_at(t):.4f} V")
print("checks complete")
```

Output:

```
Temperature 300 K; thermal energy 0.02585 eV
Acceptors 1.0e+15 cm^-3; n_i 1.0e+10 cm^-3
Mobilities: electrons 1400, holes 450 cm^2/Vs
Relative permittivity 11.7; Debye length 129.3 nm
Bulk densities: holes 1.000e+15, electrons 1.000e+05 cm^-3
Bulk hole conductivity 7.2098e-02 S/cm
Bulk electron conductivity 2.2430e-11 S/cm
Conductivity ratio, holes/electrons 3.2143e+09
Predicted minimum: us = 21.8909; potential 0.5659 V
Minimum us from depth grid, then from logarithm:
  p-type silicon example: 21.8909, 21.8909
  n-type: -7.8230, -7.8230
  near-intrinsic: 1.5404, 1.5404
  equal conductivities: 0.0000, 0.0000
  p-type, electrons conduct better: -0.6931, -0.6931
Excess conductance at minimum -5.8767 uS/square
  by spatial sum -5.8767 uS/square
  hole part -6.0241 uS/square
  electron part 0.1474 uS/square
Excess conductance along the curve:
  us = -2.000: 2.7617 uS/square
  us = 5.000: -2.6387 uS/square
  us = 10.000: -3.9548 uS/square
  us = 19.891: -5.7083 uS/square
  us = 23.891: -5.2838 uS/square
  us = 25.891: -0.1549 uS/square
Largest mismatch of shifted profiles 6.6e-06 (in u)
Surface field at minimum 0.01302 MV/cm
Half the logarithm (thin-film limit) 10.9454
  film 10 nm: minimum at us = 10.9474
  film 100 nm: minimum at us = 11.1448
  film 300 nm: minimum at us = 12.6934
  film 3000 nm: minimum at us = 21.8909
Surface mobility halved, recovery depth 10 nm:
  shift of minimum 0.1827 in us, 4.72 mV
Electron mobility halved at all depths: shift 0.6931 in us
Confinement masses 0.92 and 0.19 electron masses
  lowest levels 9.65 and 16.32 meV
  quantum/classical electron sheet density 0.9040
  estimated shift 0.1009 in us, 2.61 mV
Surface electron density at minimum 3.214e+14 cm^-3
  divided by conduction-band density of states 1.1e-05
Bulk holes / valence-band density of states 4.0e-05
Neutral acceptor fraction in bulk 9.1e-04
Field / rough breakdown field 0.0434
Band gap / (e * surface field) 860 nm
Potential at minimum, mobility ratio and gap held fixed:
  250 K: 0.6701 V
  300 K: 0.5659 V
  350 K: 0.4596 V
  400 K: 0.3515 V
checks complete
```
